# Seebeck coefficient of a magnetic tunnel junction with perpendicular magnetizations: a numerical check

```python
"""
Result under test: for a magnetic tunnel junction whose transmission is linear
in cos(theta) at every energy, the Seebeck coefficient at theta = 90 degrees is
    S90 = (G_P*S_P + G_AP*S_AP) / (G_P + G_AP),
which is 30 uV/K for G_P = 2 G_AP, S_P = 20 uV/K, S_AP = 50 uV/K.
G: conductance, S: Seebeck coefficient, P/AP: parallel/antiparallel state,
theta: angle between magnetizations. Energies are in eV from the chemical
potential, lengths in nm. V = V_hot - V_cold = -S*dT at open circuit.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

temperature = 300.0
kB_eV = const.k / const.e
kT = kB_eV * temperature
kB_uV = kB_eV * 1e6                       # k_B/e in uV/K
S_P, S_AP = 20.0, 50.0
ratio = 2.0                               # G_P / G_AP


def weighted_mean(g_p, s_p, g_ap, s_ap):
    return (g_p * s_p + g_ap * s_ap) / (g_p + g_ap)


S90_formula = weighted_mean(ratio, S_P, 1.0, S_AP)
S_plain = (S_P + S_AP) / 2

# ---- Test A: two-spin scattering through a barrier, non-collinear leads ----
wave_const = 2 * const.m_e * const.e / const.hbar**2 * 1e-18   # 1/(eV nm^2)
band_bottoms = np.array([-2.05, -0.05])   # majority, minority
barrier_height, barrier_mass = 1.0, 0.4   # eV, electron masses


def scattering_transmission(energy, theta, width):
    """Total transmission, from matching spinors and velocities at both faces."""
    k = np.sqrt(wave_const * (energy - band_bottoms) + 0j)
    kappa = np.sqrt(wave_const * barrier_mass * (barrier_height - energy))
    g = kappa / barrier_mass
    q = np.exp(-kappa * width)
    co, si = np.cos(theta / 2), np.sin(theta / 2)
    U = np.array([[co, -si], [si, co]])
    one, zero, iK = np.eye(2), np.zeros((2, 2)), 1j * np.diag(k)
    # unknown blocks: reflected, decaying, growing, transmitted amplitudes
    matrix = np.block([[one, -one, -q * one, zero],
                       [-iK, g * one, -g * q * one, zero],
                       [zero, q * one, one, -U],
                       [zero, -g * q * one, g * one, -U @ iK]])
    rhs = np.vstack([-one, -iK, zero, zero])
    sol = np.linalg.solve(matrix, rhs)
    total = 0.0
    for s in range(2):
        if energy > band_bottoms[s]:
            reflected = np.sum(k.real * abs(sol[:2, s])**2) / k[s].real
            passed = np.sum(k.real * abs(sol[6:, s])**2) / k[s].real
            assert abs(reflected + passed - 1) < 1e-9   # flux conservation
            total += passed
    return total


nodes, node_weights = np.polynomial.legendre.leggauss(80)
edges = [-15 * kT, band_bottoms[1], 15 * kT]   # split at the minority band edge
E_nodes = np.concatenate([(b - a) / 2 * nodes + (a + b) / 2
                          for a, b in zip(edges[:-1], edges[1:])])
E_weights = np.concatenate([(b - a) / 2 * node_weights
                            for a, b in zip(edges[:-1], edges[1:])])
thermal = E_weights / (4 * kT * np.cosh(E_nodes / (2 * kT))**2)


def scattering_G_S(theta_deg, width):
    t = np.array([scattering_transmission(E, np.radians(theta_deg), width)
                  for E in E_nodes])
    K0, K1 = np.sum(thermal * t), np.sum(thermal * t * E_nodes)
    return K0, -K1 / (K0 * temperature) * 1e6


def scattering_case(width):
    g_p, s_p = scattering_G_S(0, width)
    g_ap, s_ap = scattering_G_S(180, width)
    g_90, s_90 = scattering_G_S(90, width)
    return dict(ratio=g_p / g_ap, s_p=s_p, s_ap=s_ap, s_90=s_90, g_p=g_p,
                rule=weighted_mean(g_p, s_p, g_ap, s_ap),
                plain=(s_p + s_ap) / 2,
                g_dev=abs(g_90 / ((g_p + g_ap) / 2) - 1))


barrier_nm, thin_nm = 1.2, 0.2
thick, thin = scattering_case(barrier_nm), scattering_case(thin_nm)
dev_thick = abs(thick["s_90"] - thick["rule"])
dev_thin = abs(thin["s_90"] - thin["rule"])
# remaining difference is the physical multiple-pass correction
assert dev_thick < 0.1 and thick["g_dev"] < 5e-3
assert abs(thick["s_90"] - thick["plain"]) > max(1.0, 20 * dev_thick)
assert dev_thin > 10 * dev_thick

# ---- Test B: the exercise's numbers from the full Fermi-function current ----
x = np.linspace(-40, 40, 4001)            # energy / kT
step = np.tanh(x / 2)
window = (x[1] - x[0]) / (4 * np.cosh(x / 2)**2)
T_P = ratio * (1 - S_P / kB_uV * step)
T_AP = 1 - S_AP / kB_uV * step


def mixed(theta_deg):
    c2 = np.cos(np.radians(theta_deg) / 2)**2
    return c2 * T_P + (1 - c2) * T_AP


def open_circuit_S(trans, dT):
    """Seebeck coefficient in uV/K from the voltage of zero current."""
    def net_flow(V):                      # V in uV
        mu = -V * 1e-6 / 2
        hot = expit(-(x * kT - mu) / (kB_eV * (temperature + dT / 2)))
        cold = expit(-(x * kT + mu) / (kB_eV * (temperature - dT / 2)))
        return np.sum(trans * (hot - cold))
    return -brentq(net_flow, -200 * dT, 200 * dT) / dT


dT = 0.010
S_num = {a: open_circuit_S(mixed(a), dT) for a in (0, 45, 90, 95, 135, 180)}
assert abs(S_num[0] - S_P) < 1e-3 and abs(S_num[180] - S_AP) < 1e-3
assert abs(S_num[90] - S90_formula) < 1e-3
for angle, value in S_num.items():
    c = np.cos(np.radians(angle))
    assert abs(value - (90 - 10 * c) / (3 + c)) < 1e-3
S_large_dT = open_circuit_S(mixed(90), 10.0)
assert abs(S_large_dT - S90_formula) < 0.1
angle_plain = brentq(lambda a: open_circuit_S(mixed(a), dT) - S_plain, 10, 170)
assert abs(angle_plain - np.degrees(np.arccos(-1 / 3))) < 0.01

# ---- Test C: linear total conductance alone does not fix S at 90 degrees ----
odd_amplitude = (S_plain - S90_formula) * (ratio + 1) / 2 / kB_uV
G_change = 0.0
for angle in range(0, 181, 15):
    extra = -odd_amplitude * np.sin(np.radians(angle))**2 * step
    assert np.min(mixed(angle) + extra) > 0
    G_change = max(G_change, abs(np.sum(window * extra)))
assert G_change < 1e-12
counter = mixed(90) - odd_amplitude * step
S_counter = -kB_uV * np.sum(window * x * counter) / np.sum(window * counter)
assert abs(S_counter - S_plain) < 1e-6

# ---- Worked device and sizes of neglected effects (rough typical inputs) ----
RA, side_nm = 10.0, 100.0                 # ohm um^2, nm
G_P = (side_nm * 1e-3)**2 / RA            # siemens
G_AP = G_P / ratio
V_90 = -S_num[90] * dT                    # uV
I_P = G_P / 2 * (S_P * dT + V_90) * 1e6   # pA
I_AP = G_AP / 2 * (S_AP * dT + V_90) * 1e6
assert abs(I_P + I_AP) < 1e-3 * abs(I_P)

R_series = 50.0
ratio_measured = (1 / G_AP + R_series) / (1 / G_P + R_series)
S90_series = weighted_mean(ratio_measured, S_P, 1.0, S_AP)
k_barrier, k_metal, metal_nm, S_metal = 4.0, 20.0, 5.0, -20.0
drop_ratio = (metal_nm / k_metal) / (barrier_nm / k_barrier)
offset = S_metal * drop_ratio
lorenz = np.pi**2 / 3 * kB_eV**2
electron_heat = lorenz * temperature / (RA * 1e-12)
heat_fraction = electron_heat / (k_barrier / (barrier_nm * 1e-9))

print(f"Inputs: G_P/G_AP = {ratio:.1f}, S_P = {S_P:.0f}, S_AP = {S_AP:.0f} uV/K")
print(f"Weighted mean S(90 deg) = {S90_formula:.2f} uV/K")
print(f"Plain mean = {S_plain:.2f} uV/K")
for angle, value in S_num.items():
    print(f"S from zero current at {angle} deg = {value:.2f} uV/K")
print(f"Angle at which S equals the plain mean = {angle_plain:.2f} deg")
print("Scattering model (normal incidence, one band per spin):")
print(f" band bottoms = {band_bottoms[0]:.2f}, {band_bottoms[1]:.2f} eV")
print(f" barrier height = {barrier_height:.1f} eV, mass = {barrier_mass:.1f} m_e")
for name, width, r in (("opaque", barrier_nm, thick), ("thin", thin_nm, thin)):
    print(f" {name} barrier, width = {width:.1f} nm:")
    print(f"  G_P/G_AP = {r['ratio']:.3f}, mean P transmission = {r['g_p']:.2e}")
    print(f"  S_P = {r['s_p']:.3f}, S_AP = {r['s_ap']:.3f} uV/K")
    print(f"  S(90 deg) computed = {r['s_90']:.3f} uV/K")
    print(f"  weighted = {r['rule']:.3f}, plain = {r['plain']:.3f} uV/K")
    print(f"  relative departure of G(90 deg) from linear = {r['g_dev']:.1e}")
print("Counterexample with the same linear G(theta):")
print(f" odd-term amplitude / AP transmission = {odd_amplitude:.4f}")
print(f" S(90 deg) = {S_counter:.2f} uV/K")
print("Device in the MgO regime (rough typical values):")
print(f" T = {temperature:.0f} K, dT = {dT*1e3:.0f} mK, barrier = {barrier_nm} nm")
print(f" RA = {RA:.0f} ohm um^2, side = {side_nm:.0f} nm")
print(f" G_P = {G_P*1e3:.2f} mS, G_AP = {G_AP*1e3:.2f} mS")
print(f" thermovoltage V_hot - V_cold at 90 deg = {V_90:.3f} uV")
print(f" same with the plain mean = {-S_plain*dT:.3f} uV")
print(f" circulating currents: P part {I_P:.1f} pA, AP part {I_AP:.1f} pA")
print("Neglected effects:")
print(f" S(90 deg) at dT = 10 K: {S_large_dT:.4f} uV/K")
print(f" 5 deg angle error changes S by {S_num[95]-S_num[90]:.2f} uV/K")
print(f" series resistance {R_series:.0f} ohm: ratio = {ratio_measured:.3f}")
print(f"  S(90 deg) inferred from that ratio = {S90_series:.2f} uV/K")
print(f" electron/lattice heat conductance of barrier = {heat_fraction:.1e}")
print(f" heat conductivity: barrier {k_barrier:.0f}, metal {k_metal:.0f} W/(m K)")
print(f" metal: {metal_nm:.0f} nm, S relative to wires = {S_metal:.0f} uV/K")
print(f" metal/barrier temperature drop = {drop_ratio:.2f}")
print(f" common offset = {offset:.1f} uV per K across the barrier")
print(f" shifted P, 90 deg, AP = {S_P+offset:.1f}, "
      f"{S_num[90]+offset:.1f}, {S_AP+offset:.1f} uV/K")
print("every check passed")
```

Running it gives:

```
Inputs: G_P/G_AP = 2.0, S_P = 20, S_AP = 50 uV/K
Weighted mean S(90 deg) = 30.00 uV/K
Plain mean = 35.00 uV/K
S from zero current at 0 deg = 20.00 uV/K
S from zero current at 45 deg = 22.37 uV/K
S from zero current at 90 deg = 30.00 uV/K
S from zero current at 95 deg = 31.20 uV/K
S from zero current at 135 deg = 42.34 uV/K
S from zero current at 180 deg = 50.00 uV/K
Angle at which S equals the plain mean = 109.47 deg
Scattering model (normal incidence, one band per spin):
 band bottoms = -2.05, -0.05 eV
 barrier height = 1.0 eV, mass = 0.4 m_e
 opaque barrier, width = 1.2 nm:
  G_P/G_AP = 1.958, mean P transmission = 1.85e-03
  S_P = -39.450, S_AP = -101.382 uV/K
  S(90 deg) computed = -60.383 uV/K
  weighted = -60.387, plain = -70.416 uV/K
  relative departure of G(90 deg) from linear = 1.9e-05
 thin barrier, width = 0.2 nm:
  G_P/G_AP = 1.749, mean P transmission = 8.12e-01
  S_P = -20.830, S_AP = -74.848 uV/K
  S(90 deg) computed = -39.064 uV/K
  weighted = -40.479, plain = -47.839 uV/K
  relative departure of G(90 deg) from linear = 6.3e-03
Counterexample with the same linear G(theta):
 odd-term amplitude / AP transmission = 0.0870
 S(90 deg) = 35.00 uV/K
Device in the MgO regime (rough typical values):
 T = 300 K, dT = 10 mK, barrier = 1.2 nm
 RA = 10 ohm um^2, side = 100 nm
 G_P = 1.00 mS, G_AP = 0.50 mS
 thermovoltage V_hot - V_cold at 90 deg = -0.300 uV
 same with the plain mean = -0.350 uV
 circulating currents: P part -50.0 pA, AP part 50.0 pA
Neglected effects:
 S(90 deg) at dT = 10 K: 29.9990 uV/K
 5 deg angle error changes S by 1.20 uV/K
 series resistance 50 ohm: ratio = 1.952
  S(90 deg) inferred from that ratio = 30.16 uV/K
 electron/lattice heat conductance of barrier = 2.2e-04
 heat conductivity: barrier 4, metal 20 W/(m K)
 metal: 5 nm, S relative to wires = -20 uV/K
 metal/barrier temperature drop = 0.83
 common offset = -16.7 uV per K across the barrier
 shifted P, 90 deg, AP = 3.3, 13.3, 33.3 uV/K
every check passed
```
